# Why the Bethe stopping formula turns negative for slow electrons: a numerical check

```python
# RESULT UNDER TEST
# The Bethe electron stopping S = (2 pi n e^4 / E) ln(c E / I), c = sqrt(e/2),
# is the high-energy limit of a sum of positive losses. Its negative values
# below I/c come from extending the limit to levels that are closed.
# SYMBOLS
# E: electron kinetic energy; W: energy loss or level energy; q: momentum
# transfer; n: electron density; I: logarithmic mean excitation energy;
# S = -dE/ds: stopping; a "group" is (number of electrons, level energy).
# Level model: for q^2/2 < W the loss is W; beyond, electrons are struck as free.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

HARTREE = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius") * 1e10          # angstrom
C_BETHE = np.sqrt(np.e / 2)

# ---------- inputs of the resist example ----------
I_MEAN = 74.0                                  # eV
DENSITY = 1.2                                  # g/cm3, rough
MOLAR_MASS = 5 * 12.011 + 8 * 1.008 + 2 * 15.999
Z = 5 * 6 + 8 * 1 + 2 * 8
n_e = DENSITY * sc.N_A / MOLAR_MASS * Z * 1e-24      # per cubic angstrom
K = 2 * np.pi * n_e * (HARTREE * BOHR) ** 2          # eV^2/angstrom


def lowest_level(count, others):
    rest = sum(f * np.log(w) for f, w in others)
    return np.exp((Z * np.log(I_MEAN) - rest) / count)


upper = [(16, 80.0), (14, 500.0)]
W1 = lowest_level(24, upper)
groups = [(24, W1)] + upper
assert sum(f for f, w in groups) == Z


def bethe(E):
    return K / E * np.log(C_BETHE * E / I_MEAN)


def level_log(E, W):
    """Closed form of the stopping logarithm of one level."""
    if E <= W:
        return 0.0
    x = W / E
    s = np.sqrt(1 - x)
    distant = np.log((1 + s) / (1 - s))
    close = 0.0
    if x < 0.5:
        close = (2 - 3 * np.log(2) - np.log(x) - 1 / (1 - x)
                 - 2 * np.log(1 - x))
    return 0.5 * (distant + close)


def model(E, spectrum=groups):
    return K / E * sum(f * level_log(E, w) for f, w in spectrum) / Z


# ---------- Rutherford loss law from classical orbits (atomic units) ----------
for E, b in [(2.0, 0.4), (5.0, 0.7)]:
    root = np.sqrt(1 / E**2 + b**2)
    u_turn, u_other = (root - 1 / E) / b**2, (root + 1 / E) / b**2
    # inverse distance u = u_turn (1-t^2) removes the turning-point singularity
    sweep = quad(lambda t: 2 * np.sqrt(u_turn)
                 / np.sqrt(u_turn * (1 - t * t) + u_other), 0, 1)[0]
    theta = np.pi - 2 * sweep
    loss = E * np.sin(theta / 2) ** 2
    sigma = quad(lambda w: np.pi / (E * w * w), loss, E)[0]
    assert abs(sigma / (np.pi * b * b) - 1) < 1e-7


# ---------- exchange terms from an explicit sum over spins ----------
def moller(W, E):
    return 1 / W**2 + 1 / (E - W) ** 2 - 1 / (W * (E - W))


E, W = 3.0, 0.8
direct, swapped, total = 1 / W, 1 / (E - W), 0.0
for a in (0, 1):
    for b in (0, 1):
        for c in (0, 1):
            for d in (0, 1):
                amp = direct * (a == c) * (b == d) - swapped * (a == d) * (b == c)
                total += amp**2 / 4
assert abs(total - moller(W, E)) < 1e-12

# ---------- closed level logarithm against its defining integrals ----------
for E, W in [(1.0, 0.9), (1.0, 0.6), (2.0, 0.5), (30.0, 0.7)]:
    q_min = np.sqrt(2 * E) - np.sqrt(2 * (E - W))
    value = quad(lambda q: 1 / q, q_min, np.sqrt(2 * W))[0]
    if E > 2 * W:
        value += 0.5 * quad(lambda w: w * moller(w, E), W, E / 2)[0]
    assert abs(value - level_log(E, W)) < 1e-8

# ---------- high-energy limit and its first correction ----------
x = 1e-3
slope = (level_log(1.0, x) - np.log(C_BETHE / x)) / x
assert abs(slope - 0.25) < 0.005
E = 1e4
excess = (model(E) - bethe(E)) * E / K
mean_W = sum(f * w for f, w in groups) / Z
assert abs(excess / (mean_W / (4 * E)) - 1) < 0.15   # next order is W/E

# ---------- spring-bound electron: full quantum Born sum, no exchange ----------
size = 80
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
position = (ladder + ladder.T) / np.sqrt(2)
q = 1.3
column = np.abs(expm(1j * q * position)[:8, 0]) ** 2
k = np.arange(8)
poisson = np.exp(k * np.log(q * q / 2) - q * q / 2 - gammaln(k + 1))
assert np.max(np.abs(column - poisson)) < 1e-10
nodes, weights = np.polynomial.legendre.leggauss(300)


def spring_log(e):
    """Born stopping logarithm; e is E divided by the spring quantum."""
    v, result = np.sqrt(2 * e), 0.0
    for m in range(1, int(np.floor(e)) + 1):
        r = np.sqrt(max(2 * e - 2 * m, 0.0))
        if r == 0:
            continue
        lo, hi = np.log(v - r), np.log(v + r)
        qq = np.exp(0.5 * (hi - lo) * nodes + 0.5 * (hi + lo))
        u = qq**2 / 2
        prob = np.exp(m * np.log(u) - u - gammaln(m + 1))
        result += 0.5 * (hi - lo) * np.sum(weights * 2 * m / qq**2 * prob)
    return result


spring_20, spring_100 = spring_log(20.5), spring_log(100.5)
err_20 = abs(spring_20 - np.log(2 * 20.5))
err_100 = abs(spring_100 - np.log(2 * 100.5))
assert err_20 < 0.15 and err_100 < 0.03 and err_100 < err_20
spring_mix_30 = sum(f * spring_log(30 / w) for f, w in groups) / Z
limit_30 = np.log(2 * 30 / I_MEAN)
assert spring_mix_30 > 0 > limit_30

# ---------- sign change, false maximum, positivity ----------
E_zero = brentq(bethe, 20, 150)
assert abs(E_zero - I_MEAN / C_BETHE) < 1e-6
E_peak = minimize_scalar(lambda e: -bethe(e), bounds=(70, 1000),
                         method="bounded", options={"xatol": 1e-6}).x
assert abs(E_peak / (np.e * I_MEAN / C_BETHE) - 1) < 1e-4
scan = np.geomspace(W1 * 1.0001, 1e4, 6000)
model_scan = np.array([model(e) for e in scan])
assert np.all(model_scan > 0)
deviation = np.abs(bethe(scan) / model_scan - 1)
E_ten = scan[np.where(deviation > 0.10)[0][-1] + 1]
E_model_peak = scan[np.argmax(model_scan)]

# ---------- closed levels cause the wrong sign at 50 eV ----------
E_ex = 50.0
parts = [f / Z * np.log(C_BETHE * E_ex / w) for f, w in groups]
open_part = sum(p for p, (f, w) in zip(parts, groups) if w < E_ex)
closed_part = sum(p for p, (f, w) in zip(parts, groups) if w >= E_ex)
assert abs(sum(parts) - bethe(E_ex) * E_ex / K) < 1e-10
assert open_part > 0 > open_part + closed_part
full_log = model(E_ex) * E_ex / K
assert abs(open_part / full_log - 1) < 0.15


# ---------- the Bethe zero traps a continuously slowing electron ----------
def travel(start, length):
    sol = solve_ivp(lambda s, y: -bethe(y), (0, length), [start],
                    rtol=1e-9, atol=1e-10)
    return sol.y[0, -1]


end_high, end_low = travel(500.0, 400.0), travel(50.0, 400.0)
assert abs(end_high - E_zero) < 0.01 and abs(end_low - E_zero) < 0.01
approach = E_zero**2 / K
assert abs((travel(E_zero + 0.1, approach) - E_zero) / 0.1 * np.e - 1) < 0.02
path = quad(lambda e: 1 / model(e), 50, 500, points=[80, 160], limit=200)[0]

# ---------- effects left out, sized at 50 eV ----------
S_ex = model(E_ex)
x = W1 / E_ex
b = (1 - np.sqrt(1 - x)) ** 2
ochkur = 24 / Z * (-(x - b) / 2 + (x**2 - b**2) / 4) * K / E_ex
S_spring = K / E_ex * sum(f * spring_log(E_ex / w) for f, w in groups) / Z
moved = [(4, 10.0)] + upper
W1_moved = lowest_level(20, moved)
S_moved = model(E_ex, [(20, W1_moved)] + moved)
w_vib, eps_fast, eps_static = 0.2, 2.2, 3.5          # round model values
vib = w_vib / HARTREE
v = np.sqrt(2 * E_ex / HARTREE)
r = np.sqrt(v * v - 2 * vib)
S_vib = (vib**2 * (1 / eps_fast - 1 / eps_static) / v**2
         * np.log((v + r) / (v - r)) * HARTREE / BOHR)
rest_eV = sc.m_e * sc.c**2 / sc.e
kT = sc.k * 300 / sc.e

# ---------- printed numbers ----------
print(f"Bethe constant sqrt(e/2): {C_BETHE:.4f}")
print(f"mean excitation energy I: {I_MEAN:.1f} eV")
print(f"rough resist density: {DENSITY:.1f} g/cm3")
print(f"molar mass of C5H8O2: {MOLAR_MASS:.2f} g/mol; electrons: {Z}")
print(f"electron density n: {n_e:.4f} per cubic angstrom")
print(f"prefactor 2 pi n e^4: {K:.1f} eV^2/angstrom")
for f, w in groups:
    print(f"level group: {f} electrons at {w:.2f} eV")
print(f"Bethe zero: {E_zero:.2f} eV")
print(f"Bethe maximum at {E_peak:.1f} eV: {bethe(E_peak):.3f} eV/angstrom")
print(f"level-model maximum at {E_model_peak:.1f} eV:"
      f" {model_scan.max():.3f} eV/angstrom")
print("E (eV), Bethe S, level-model S (both eV/angstrom):")
for e in (30, 50, 60, 70, 100, 172, 300, 1000, 10000):
    print(f"  {e:6d} {bethe(e):9.4f} {model(e):9.4f}")
print(f"Bethe within 10 % of level model above: {E_ten:.0f} eV")
print(f"at 50 eV, Bethe S: {10*bethe(E_ex):.1f} eV/nm")
print(f"at 50 eV, level-model S: {10*S_ex:.1f} eV/nm")
for p, (f, w) in zip(parts, groups):
    print(f"Bethe logarithm share at 50 eV, level {w:.1f} eV: {p:+.4f}")
print(f"sum of shares: {sum(parts):+.4f}; open only: {open_part:+.4f}")
print(f"level-model logarithm at 50 eV: {full_log:+.4f}")
print(f"first correction slope (expected 1/4): {slope:.4f}")
print(f"spring Born log, E = 20.5 quanta: {spring_20:.4f},"
      f" limit {np.log(41.0):.4f}")
print(f"spring Born log, E = 100.5 quanta: {spring_100:.4f},"
      f" limit {np.log(201.0):.4f}")
print(f"spring mixture at 30 eV: {spring_mix_30:+.4f}, limit {limit_30:+.4f}")
print(f"Bethe slowing, 400 angstrom from 500 eV: ends {end_high:.3f} eV")
print(f"Bethe slowing, 400 angstrom from 50 eV: ends {end_low:.3f} eV")
print(f"approach length to the Bethe zero: {approach:.2f} angstrom")
print(f"level-model path, 500 to 50 eV: {path:.1f} angstrom")
print("Left out, sized at 50 eV:")
print(f"  Ochkur exchange, distant part: {ochkur:+.3f} eV/angstrom")
print(f"  spring momentum dependence included, but no exchange at all, S: {S_spring:.3f} eV/angstrom")
print(f"  4 electrons moved to 10 eV (main level {W1_moved:.2f} eV),"
      f" S: {S_moved:.3f} eV/angstrom")
print(f"  vibration {w_vib} eV, permittivities {eps_fast}, {eps_static},"
      f" S: {S_vib:.5f} eV/angstrom")
print(f"  Born parameter 1/v: {1/v:.3f}")
print(f"  E/mc^2 at 50 eV: {E_ex/rest_eV:.1e}; at 10 keV: {1e4/rest_eV:.4f}")
print(f"  kT at 300 K: {kT:.4f} eV")
print(f"  one loss W1 as fraction of E: {W1/E_ex:.3f}")
print(f"  path per loss W1, W1/S: {W1/S_ex:.2f} angstrom")
print("every check passed")
```

It prints:

```
Bethe constant sqrt(e/2): 1.1658
mean excitation energy I: 74.0 eV
rough resist density: 1.2 g/cm3
molar mass of C5H8O2: 100.12 g/mol; electrons: 54
electron density n: 0.3898 per cubic angstrom
prefactor 2 pi n e^4: 507.8 eV^2/angstrom
level group: 24 electrons at 23.05 eV
level group: 16 electrons at 80.00 eV
level group: 14 electrons at 500.00 eV
Bethe zero: 63.47 eV
Bethe maximum at 172.5 eV: 2.943 eV/angstrom
level-model maximum at 92.9 eV: 4.518 eV/angstrom
E (eV), Bethe S, level-model S (both eV/angstrom):
      30  -12.6858    3.9478
      50   -2.4234    4.4038
      60   -0.4764    4.3979
      70    0.7099    4.2668
     100    2.3082    4.4928
     172    2.9431    3.7242
     300    2.6290    2.8268
    1000    1.4001    1.4089
   10000    0.2569    0.2571
Bethe within 10 % of level model above: 260 eV
at 50 eV, Bethe S: -24.2 eV/nm
at 50 eV, level-model S: 44.0 eV/nm
Bethe logarithm share at 50 eV, level 23.0 eV: +0.4124
Bethe logarithm share at 50 eV, level 80.0 eV: -0.0938
Bethe logarithm share at 50 eV, level 500.0 eV: -0.5572
sum of shares: -0.2386; open only: +0.4124
level-model logarithm at 50 eV: +0.4336
first correction slope (expected 1/4): 0.2499
spring Born log, E = 20.5 quanta: 3.6491, limit 3.7136
spring Born log, E = 100.5 quanta: 5.2911, limit 5.3033
spring mixture at 30 eV: +0.1730, limit -0.2097
Bethe slowing, 400 angstrom from 500 eV: ends 63.475 eV
Bethe slowing, 400 angstrom from 50 eV: ends 63.475 eV
approach length to the Bethe zero: 7.93 angstrom
level-model path, 500 to 50 eV: 152.6 angstrom
Left out, sized at 50 eV:
  Ochkur exchange, distant part: -0.647 eV/angstrom
  spring momentum dependence included, but no exchange at all, S: 3.930 eV/angstrom
  4 electrons moved to 10 eV (main level 27.24 eV), S: 4.441 eV/angstrom
  vibration 0.2 eV, permittivities 2.2, 3.5, S: 0.00088 eV/angstrom
  Born parameter 1/v: 0.522
  E/mc^2 at 50 eV: 9.8e-05; at 10 keV: 0.0196
  kT at 300 K: 0.0259 eV
  one loss W1 as fraction of E: 0.461
  path per loss W1, W1/S: 5.23 angstrom
every check passed
```
